# Width and energy of a domain wall from exchange and anisotropy: a numerical check

```python
"""Static 180-degree domain wall in a uniaxial ferromagnet.

Result under test: the energy per area
    integral of [ A |dm/dx|^2 + K (1 - m_z^2) ] dx
with m = +z on the far left and m = -z on the far right has the minimum
    sigma = 4 sqrt(A K), reached by m_z = -tanh(x / Delta),
    Delta = sqrt(A / K).
A: exchange stiffness (eV/angstrom), K: anisotropy (eV/angstrom^3),
m: unit magnetization vector, theta: its polar angle from +z,
x: position along the wall normal (angstrom).
"""
import numpy as np
from scipy.constants import e as joule_per_ev
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

A_SI = 15e-12   # J/m
K_SI = 0.6e6    # J/m^3
A = A_SI / joule_per_ev * 1e-10
K = K_SI / joule_per_ev * 1e-30
TO_MJ_PER_M2 = joule_per_ev * 1e20 * 1e3


def relax_chain(stiffness, anisotropy, step, half_length=400.0):
    """Minimise the energy of a chain of free 3D unit vectors."""
    count = int(round(2 * half_length / step)) + 1
    x = np.linspace(-half_length, half_length, count)
    # Start: too wide, linear rotation, with a twisted azimuth.
    theta = np.pi * np.clip((x + 150.0) / 300.0, 0.0, 1.0)
    phi = 0.01 * x
    start = np.column_stack((np.sin(theta) * np.cos(phi),
                             np.sin(theta) * np.sin(phi),
                             np.cos(theta)))
    start[0] = (0.0, 0.0, 1.0)
    start[-1] = (0.0, 0.0, -1.0)
    scale = anisotropy * step

    def unpack(flat):
        vectors = start.copy()
        vectors[1:-1] = flat.reshape(-1, 3)
        lengths = np.linalg.norm(vectors, axis=1)[:, None]
        return vectors / lengths, lengths

    def parts(m):
        exchange = stiffness * np.sum(np.diff(m, axis=0)**2) / step
        aniso = anisotropy * step * np.sum(m[:, 0]**2 + m[:, 1]**2)
        return exchange, aniso

    def objective(flat):
        m, lengths = unpack(flat)
        grad = 2 * stiffness / step * (2 * m[1:-1] - m[:-2] - m[2:])
        grad[:, 2] -= 2 * anisotropy * step * m[1:-1, 2]
        radial = np.sum(grad * m[1:-1], axis=1)[:, None]
        grad = (grad - radial * m[1:-1]) / lengths[1:-1]
        return sum(parts(m)) / scale, grad.ravel() / scale

    found = minimize(objective, start[1:-1].ravel(), jac=True,
                     method="L-BFGS-B",
                     options=dict(maxiter=5000, maxfun=20000, maxcor=20,
                                  ftol=1e-15, gtol=1e-7))
    assert np.max(np.abs(objective(found.x)[1])) < 1e-4
    m, _ = unpack(found.x)
    return x, m, parts(m), start


def planarity(m):
    """Zero when all vectors lie in one plane containing the z axis."""
    singular = np.linalg.svd(m[:, :2], compute_uv=False)
    return singular[1] / singular[0]


def check_chain(stiffness, anisotropy, step):
    """Compare the relaxed chain with the closed formulas."""
    delta = np.sqrt(stiffness / anisotropy)
    sigma = 4 * np.sqrt(stiffness * anisotropy)
    x, m, (exchange, aniso), start = relax_chain(
        stiffness, anisotropy, step)
    theta = np.arccos(np.clip(m[:, 2], -1.0, 1.0))
    width = step / np.max(np.diff(theta))
    centre = np.interp(0.0, -m[:, 2], x)
    # Tolerances cover the error of order (step/delta)^2 of the chain.
    assert abs((exchange + aniso) / sigma - 1) < 2e-3
    assert abs(width / delta - 1) < 1e-2
    assert abs(exchange / aniso - 1) < 1e-2
    assert np.max(np.abs(m[:, 2] + np.tanh((x - centre) / delta))) < 1e-2
    assert planarity(start) > 0.1 and planarity(m) < 1e-2
    return exchange + aniso, width, exchange, aniso


delta = np.sqrt(A / K)
sigma = 4 * np.sqrt(A * K)

# Free minimisation for the given parameters and for a second set.
chain_sigma, chain_width, chain_exchange, chain_aniso = check_chain(
    A, K, 5.0)
check_chain(0.5 * A, 1.5 * K, 5.0)

# The remaining energy error must fall as the square of the spacing.
coarse_sigma = sum(relax_chain(A, K, 10.0)[2])
error_ratio = (coarse_sigma - sigma) / (chain_sigma - sigma)
assert 3.5 < error_ratio < 4.5


def profile_energy(theta, low, high):
    """Energy per area of a planar profile, from the definition."""
    shift = 0.01

    def density(x):
        slope = (theta(x + shift) - theta(x - shift)) / (2 * shift)
        return A * slope**2 + K * np.sin(theta(x))**2

    # Density is scaled by K so that quad works with numbers near one.
    value, _ = quad(lambda x: density(x) / K, low, high,
                    epsabs=1e-9, epsrel=1e-9, limit=300)
    return value * K


def wall_angle(width):
    return lambda x: 2 * np.arctan(np.exp(x / width))


# Same shape stretched to another width parameter.
stretched = {}
for factor in (0.5, 1.0, 2.0):
    w = factor * delta
    stretched[factor] = profile_energy(wall_angle(w), -20 * w, 20 * w)
    assert abs(stretched[factor] / (2 * A / w + 2 * K * w) - 1) < 1e-6

# Share of the energy inside the full width pi * Delta.
full_width = np.pi * delta
inside = profile_energy(wall_angle(delta), -full_width / 2, full_width / 2)
share = inside / stretched[1.0]
assert abs(share - np.tanh(np.pi / 2)) < 1e-6


# Linear rotation over a finite length, optimised numerically.
def linear_energy(length):
    return profile_energy(lambda x: np.pi * (x / length + 0.5),
                          -length / 2, length / 2)


best = minimize_scalar(lambda length: linear_energy(length) / sigma,
                       bounds=(50.0, 600.0), method="bounded",
                       options=dict(xatol=1e-4))
linear_length = best.x
linear_sigma = linear_energy(linear_length)
assert abs(linear_length / (np.pi * np.sqrt(2 * A / K)) - 1) < 1e-4
assert abs(linear_sigma / (np.pi * np.sqrt(2 * A * K)) - 1) < 1e-6
assert linear_sigma > sigma

# The stated values, reached from the free minimisation.
assert abs(chain_width * 0.1 - 5.0) < 0.05
assert abs(chain_sigma * TO_MJ_PER_M2 - 12.0) < 0.024

print(f"Given exchange stiffness: {A_SI * 1e12:.1f} pJ/m")
print(f"Given anisotropy: {K_SI * 1e-6:.2f} MJ/m^3")
print(f"Exchange stiffness A: {A:.4e} eV/angstrom")
print(f"Anisotropy K: {K:.4e} eV/angstrom^3")
print(f"Ratio A/K: {A / K:.1f} angstrom^2")
print(f"Product A*K: {A * K:.4e} eV^2/angstrom^4")
print(f"Root of A*K: {np.sqrt(A * K):.4e} eV/angstrom^2")
print(f"Width parameter Delta: {delta:.3f} angstrom")
print(f"Width parameter Delta, converted: {delta * 0.1:.4f} nm")
print(f"Full width pi*Delta: {full_width:.2f} angstrom")
print(f"Energy share inside pi*Delta: {share:.4f} (no unit)")
print(f"Wall energy sigma: {sigma:.4e} eV/angstrom^2")
print(f"Wall energy, converted: {sigma * TO_MJ_PER_M2:.4f} mJ/m^2")
print(f"Exchange part, formula: {sigma / 2:.4e} eV/angstrom^2")
print(f"Chain, spacing 5 angstrom, energy: {chain_sigma:.4e} eV/angstrom^2")
print(f"Chain, exchange part: {chain_exchange:.4e} eV/angstrom^2")
print(f"Chain, anisotropy part: {chain_aniso:.4e} eV/angstrom^2")
print(f"Chain, width from centre slope: {chain_width:.3f} angstrom")
print(f"Chain, spacing 10 angstrom, energy: {coarse_sigma:.4e} eV/angstrom^2")
print(f"Energy error ratio, spacing 10 to 5: {error_ratio:.3f} (no unit)")
print(f"Energy at half width: {stretched[0.5]:.4e} eV/angstrom^2")
print(f"Energy at double width: {stretched[2.0]:.4e} eV/angstrom^2")
print(f"Half width, energy over sigma: {stretched[0.5] / sigma:.4f}")
print(f"Double width, energy over sigma: {stretched[2.0] / sigma:.4f}")
print(f"Linear wall, best length: {linear_length:.2f} angstrom")
print(f"Linear wall, energy: {linear_sigma:.4e} eV/angstrom^2")
print(f"Linear wall, energy over sigma: {linear_sigma / sigma:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Given exchange stiffness: 15.0 pJ/m
Given anisotropy: 0.60 MJ/m^3
Exchange stiffness A: 9.3623e-03 eV/angstrom
Anisotropy K: 3.7449e-06 eV/angstrom^3
Ratio A/K: 2500.0 angstrom^2
Product A*K: 3.5061e-08 eV^2/angstrom^4
Root of A*K: 1.8725e-04 eV/angstrom^2
Width parameter Delta: 50.000 angstrom
Width parameter Delta, converted: 5.0000 nm
Full width pi*Delta: 157.08 angstrom
Energy share inside pi*Delta: 0.9172 (no unit)
Wall energy sigma: 7.4898e-04 eV/angstrom^2
Wall energy, converted: 12.0000 mJ/m^2
Exchange part, formula: 3.7449e-04 eV/angstrom^2
Chain, spacing 5 angstrom, energy: 7.4867e-04 eV/angstrom^2
Chain, exchange part: 3.7465e-04 eV/angstrom^2
Chain, anisotropy part: 3.7402e-04 eV/angstrom^2
Chain, width from centre slope: 49.979 angstrom
Chain, spacing 10 angstrom, energy: 7.4773e-04 eV/angstrom^2
Energy error ratio, spacing 10 to 5: 4.022 (no unit)
Energy at half width: 9.3623e-04 eV/angstrom^2
Energy at double width: 9.3623e-04 eV/angstrom^2
Half width, energy over sigma: 1.2500
Double width, energy over sigma: 1.2500
Linear wall, best length: 222.14 angstrom
Linear wall, energy: 8.3191e-04 eV/angstrom^2
Linear wall, energy over sigma: 1.1107
ALL CHECKS PASSED
```
